# Born's elastic relation for the diamond structure and its failure in carbon: verification in Python

```python
# Result under test: for the diamond structure with nearest-neighbour force
# constants alpha (diagonal) and beta (off-diagonal, bond along 111), the elastic
# constants read from sound waves obey
#     4 C11 (C11 - C44) = (C11 + C12)^2 .
# a: cubic edge; R = 4 C11 (C11 - C44) / (C11 + C12)^2 is the Born ratio.
# Comparison model: Keating energy with stretching constant p and bending
# constant s, which is invariant under rotation; there
#     R - 1 = ((C11 - C12) / (C11 + C12))^3 .
# Elastic data of real crystals below are rough two-figure inputs.
import itertools
import numpy as np
from scipy import constants as const

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
PAIRS = list(itertools.combinations(range(4), 2))
I3 = np.eye(3)


def bond_tensor(alpha, beta, signs):
    return (alpha - beta) * I3 + beta * np.outer(signs, signs)


def born_matrix(q, alpha, beta, a):
    """6x6 force-constant matrix at wave vector q, summed bond by bond."""
    total = np.zeros((6, 6), complex)
    for signs in BONDS:
        phase = np.exp(1j * q @ signs * a / 4)
        relative = np.hstack([-I3, phase * I3])
        total += relative.conj().T @ bond_tensor(alpha, beta, signs) @ relative
    return total


def keating_matrix(q, p, s, a):
    """Same for the linearized Keating energy, term by term."""
    h = a / 4
    total = np.zeros((6, 6), complex)
    for centre in (0, 1):
        arms = h * BONDS * (1 if centre == 0 else -1)
        relative = []
        for arm in arms:
            moved = np.exp(1j * q @ arm) * I3
            blocks = [-I3, moved] if centre == 0 else [moved, -I3]
            relative.append(np.hstack(blocks))
        if centre == 0:
            for arm, rel in zip(arms, relative):
                row = 2 * arm @ rel
                total += p / (4 * h**2) * np.outer(row.conj(), row)
        for i, j in PAIRS:
            row = arms[j] @ relative[i] + arms[i] @ relative[j]
            total += s / (4 * h**2) * np.outer(row.conj(), row)
    return total


def wave_stiffnesses(matrix, direction, a, qa):
    """rho omega^2 / q^2 of the three acoustic modes, and their vectors."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    values, vectors = np.linalg.eigh(matrix(qa / a * n))
    return values[:3] * 8 / (a * qa**2), vectors[:, :3]


def sound_constants(matrix, a, qa=0.005):
    """C11, C12, C44 from phonons along 100 and 110."""
    def pick(direction, polarization):
        values, vectors = wave_stiffnesses(matrix, direction, a, qa)
        e = np.array(polarization, float)
        e = np.hstack([e, e]) / np.sqrt(2 * e @ e)
        return values[np.argmax(np.abs(e @ vectors))]
    c11 = pick([1, 0, 0], [1, 0, 0])
    c44 = pick([1, 0, 0], [0, 1, 0])
    c12 = c11 - 2 * pick([1, 1, 0], [1, -1, 0])
    return np.array([c11, c12, c44])


def christoffel(c, n):
    c11, c12, c44 = c
    out = (c12 + c44) * np.outer(n, n)
    for i in range(3):
        out[i, i] = c11 * n[i]**2 + c44 * (n @ n - n[i]**2)
    return out


def born_density(gradient, alpha, beta, a, relax=True):
    """Energy density at a uniform displacement gradient; sublattice shift."""
    tensors = [bond_tensor(alpha, beta, signs) for signs in BONDS]
    stretch = [gradient @ (a / 4 * signs) for signs in BONDS]
    shift = np.zeros(3)
    if relax:
        pull = sum(k @ x for k, x in zip(tensors, stretch))
        shift = -np.linalg.solve(sum(tensors), pull)
    energy = sum(0.5 * (x + shift) @ k @ (x + shift)
                 for k, x in zip(tensors, stretch))
    return energy / (a**3 / 4), shift


def keating_density(deformation, shift, p, s, a):
    """Full nonlinear Keating energy density."""
    h = a / 4
    arms = [deformation @ (h * signs) + shift for signs in BONDS]
    energy = p / (8 * h**2) * sum((r @ r - 3 * h**2)**2 for r in arms)
    # both ends of a bond see the same scalar products, hence the factor 2
    energy += 2 * s / (8 * h**2) * sum(
        (arms[i] @ arms[j] + h**2)**2 for i, j in PAIRS)
    return energy / (a**3 / 4)


def keating_strain_stiffness(strain, p, s, a, step=1e-4):
    """Relaxed second derivative of the energy density by finite differences."""
    def f(y):
        return keating_density(I3 + y[0] * strain, y[1:] * a / 4, p, s, a)
    unit = step * np.eye(4)
    hess = np.array([[(f(u + v) - f(u - v) - f(v - u) + f(-u - v))
                      / (4 * step**2) for v in unit] for u in unit])
    return hess[0, 0] - hess[0, 1:] @ np.linalg.solve(hess[1:, 1:], hess[1:, 0])


def born_formula(alpha, beta, a):
    return np.array([alpha, 2 * beta - alpha, (alpha**2 - beta**2) / alpha]) / a


def keating_formula(p, s, a):
    return np.array([p + 3 * s, p - s, 4 * p * s / (p + s)]) / a


def born_ratio(c):
    return 4 * c[0] * (c[0] - c[2]) / (c[0] + c[1])**2


XX = np.diag([1.0, 0, 0])
XXYY = np.diag([1.0, 1.0, 0])
XY = np.array([[0, 0.5, 0], [0.5, 0, 0], [0, 0, 0]])
SPIN = np.array([[0, 1.0, 0], [-1.0, 0, 0], [0, 0, 0]])
rng = np.random.default_rng(7)

# --- symmetry of a bond leaves two parameters
generic = rng.normal(size=(3, 3))
perms = [I3[list(order)] for order in itertools.permutations(range(3))]
average = sum(g @ generic @ g.T for g in perms) / 6
off = average[~np.eye(3, dtype=bool)]
assert np.ptp(np.diag(average)) < 1e-12 and np.ptp(off) < 1e-12
for signs in BONDS:
    turn = np.diag(signs)  # identity or twofold rotation taking 111 to this bond
    assert np.allclose(turn @ average @ turn.T,
                       bond_tensor(average[0, 0], average[0, 1], signs))
assert np.allclose(np.linalg.eigvalsh(bond_tensor(1.0, 0.6, BONDS[0])),
                   [0.4, 0.4, 2.2])

# --- Born model: phonons against the derived constants
worst_born = 0.0
for alpha, beta, a in [(1.0, 0.6, 1.0), (2.0, 1.7, 1.3), (1.5, -0.4, 0.8)]:
    def matrix(q):
        return born_matrix(q, alpha, beta, a)
    derived = born_formula(alpha, beta, a)
    measured = sound_constants(matrix, a)
    assert np.allclose(measured, derived, rtol=0, atol=1e-5 * alpha / a)
    worst_born = max(worst_born, abs(born_ratio(measured) - 1))
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    waves, _ = wave_stiffnesses(matrix, n, a, 0.005)
    assert np.allclose(waves, np.linalg.eigvalsh(christoffel(derived, n)),
                       rtol=0, atol=1e-5 * alpha / a)
    # energy density and sublattice shift for an arbitrary gradient
    u = rng.normal(size=(3, 3))
    density, shift = born_density(u, alpha, beta, a)
    sym = np.array([u[1, 2] + u[2, 1], u[0, 2] + u[2, 0], u[0, 1] + u[1, 0]])
    assert np.allclose(shift, -a * beta / (4 * alpha) * sym)
    mixed = sum(u[i, i] * u[k, k] + u[i, k] * u[k, i]
                for i in range(3) for k in range(3) if i != k)
    closed = (alpha * np.sum(u**2) + beta * mixed
              - beta**2 / alpha * np.sum(sym**2)) / (2 * a)
    assert np.isclose(density, closed)
    # uniform strain and rigid rotation
    strain_c11 = 2 * born_density(XX, alpha, beta, a)[0]
    strain_c12 = born_density(XXYY, alpha, beta, a)[0] - strain_c11
    strain_c44 = 2 * born_density(XY, alpha, beta, a)[0]
    assert np.isclose(strain_c11, alpha / a)
    assert np.isclose(strain_c12, beta / a)
    assert np.isclose(strain_c44,
                      (alpha - beta) * (alpha + 2 * beta) / (2 * alpha * a))
    assert np.isclose(born_density(SPIN, alpha, beta, a)[0], (alpha - beta) / a)
    top = np.linalg.eigvalsh(matrix(np.zeros(3)))[3:]
    assert np.allclose(top, 8 * alpha)
assert worst_born < 1e-4

# --- Keating model: phonons, nonlinear strain energy and formula agree
worst_cubic = 0.0
for p, s, a in [(1.0, 0.1, 1.0), (1.0, 0.3, 1.2), (1.0, 0.7, 0.9)]:
    def matrix(q):
        return keating_matrix(q, p, s, a)
    by_sound = sound_constants(matrix, a)
    k11 = keating_strain_stiffness(XX, p, s, a)
    k12 = keating_strain_stiffness(XXYY, p, s, a) / 2 - k11
    k44 = keating_strain_stiffness(XY, p, s, a)
    derived = keating_formula(p, s, a)
    assert np.allclose(by_sound, derived, rtol=0, atol=2e-5 * p / a)
    assert np.allclose([k11, k12, k44], derived, rtol=0, atol=2e-5 * p / a)
    excess = born_ratio(by_sound) - 1
    share = 2 * s / (p + s)
    contrast = (by_sound[0] - by_sound[1]) / (by_sound[0] + by_sound[1])
    worst_cubic = max(worst_cubic, abs(excess - share**3),
                      abs(excess - contrast**3))
    turn = np.array([[np.cos(0.3), -np.sin(0.3), 0],
                     [np.sin(0.3), np.cos(0.3), 0], [0, 0, 1]])
    assert abs(keating_density(turn, np.zeros(3), p, s, a)) < 1e-20
    top = np.linalg.eigvalsh(matrix(np.zeros(3)))[3:]
    assert np.allclose(top, 8 * (p + s))
assert worst_cubic < 1e-4

print(f"Born model, largest |R-1| from phonons: {worst_born:.1e}")
print(f"Keating model, largest error of cubic law: {worst_cubic:.1e}")

# --- diamond, from rough inputs
GPA = 1e9
rough = {"diamond": ((1100, 120, 580), (50, 5, 5)),
         "silicon": ((170, 64, 80), (5, 0.5, 0.5)),
         "germanium": ((130, 48, 67), (5, 0.5, 0.5))}
edge = 0.36e-9
mass = 12 * const.atomic_mass
rough_optical = 40.0
c11, c12, c44 = np.array(rough["diamond"][0]) * GPA
alpha = c11 * edge
beta = (c11 + c12) * edge / 2


def diamond_born(q):
    return born_matrix(q, alpha, beta, edge)


born_c = sound_constants(diamond_born, edge)
half_c = sound_constants(diamond_born, edge, qa=0.0025)
assert np.allclose(born_c, born_formula(alpha, beta, edge), rtol=1e-4)
p = (c11 + 3 * c12) * edge / 4
s = (c11 - c12) * edge / 4


def diamond_keating(q):
    return keating_matrix(q, p, s, edge)


keating_c = sound_constants(diamond_keating, edge)
assert np.allclose(keating_c[:2], [c11, c12], rtol=1e-3)
assert abs(keating_c[2] - c44) < abs(born_c[2] - c44)


def optical_thz(matrix):
    return np.sqrt(np.linalg.eigvalsh(matrix(np.zeros(3)))[-1] / mass) / (
        2 * np.pi * 1e12)


nu_born, nu_keating = optical_thz(diamond_born), optical_thz(diamond_keating)
clamped = 2 * born_density(np.outer([1, 0, 0], [0, 1, 0]),
                           alpha, beta, edge, relax=False)[0]
beta_alt = alpha * np.sqrt(1 - c44 / c11)
c12_alt = born_formula(alpha, beta_alt, edge)[1]
print(f"Diamond inputs (rough): a = {edge*1e9:.2f} nm, mass 12 u")
print(f"  C11, C12, C44 = {c11/GPA:.0f}, {c12/GPA:.0f}, {c44/GPA:.0f} GPa")
print(f"  optical frequency, rough size = {rough_optical:.0f} THz")
print(f"Born alpha = {alpha:.1f} N/m")
print(f"Born beta = {beta:.1f} N/m")
print(f"Bond stretching alpha+2beta = {alpha+2*beta:.1f} N/m")
print(f"Bond transverse alpha-beta = {alpha-beta:.1f} N/m")
print(f"Born C44 from phonons = {born_c[2]/GPA:.1f} GPa")
print(f"  excess over rough C44 = {100*(born_c[2]/c44-1):.0f} percent")
print(f"  shift on halving q = {abs(half_c[2]-born_c[2])/GPA:.1e} GPa")
print(f"  without sublattice shift = {clamped/GPA:.0f} GPa")
print(f"C12 if C11 and C44 are fitted instead = {c12_alt/GPA:.0f} GPa")
print(f"Born optical frequency = {nu_born:.1f} THz")
print(f"Keating p = {p:.1f} N/m, s = {s:.1f} N/m, s/p = {s/p:.2f}")
print(f"Keating C44 = {keating_c[2]/GPA:.1f} GPa")
print(f"Keating optical frequency = {nu_keating:.1f} THz")

# --- neglected effects, for the same numbers
e11 = 2 * born_density(XX, alpha, beta, edge)[0]
e12 = born_density(XXYY, alpha, beta, edge)[0] - e11
e44 = 2 * born_density(XY, alpha, beta, edge)[0]
angle = 0.01
spurious = born_density(angle * SPIN, alpha, beta, edge)[0]
print(f"Born C12 by uniform strain = {e12/GPA:.0f} GPa")
print(f"Born C44 by uniform strain = {e44/GPA:.0f} GPa")
print(f"Born ratio R by uniform strain = {born_ratio((e11, e12, e44)):.2f}")
print(f"Rotation by {angle} rad costs {spurious/1e6:.1f} MJ/m^3 (should be 0)")
omega = 2 * np.pi * nu_keating * 1e12
quantum = const.hbar * omega / (const.k * 300)
zero_point = np.sqrt(const.hbar / (mass * omega))
bond = np.sqrt(3) * edge / 4
thermal = 1 / np.tanh(quantum / 2)
print(f"Optical quantum / kT at 300 K = {quantum:.1f}")
print(f"Bond length = {bond*1e9:.3f} nm")
print(f"Zero-point rms shift per axis / bond (cells as independent oscillators at the optical frequency) = {100*zero_point/bond:.1f} percent")
print(f"Thermal factor on its square at 300 K = {thermal:.4f}")

# --- Born ratio of three crystals with the spread due to rounding alone
print("R = 4 C11 (C11-C44)/(C11+C12)^2, rough inputs in GPa:")
spread = {}
for name, (centre, half) in rough.items():
    corners = [np.array(centre) + np.array(half) * np.array(sign)
               for sign in itertools.product((-1, 1), repeat=3)]
    ratios = [born_ratio(c) for c in corners]
    cubic = [1 + ((c[0] - c[1]) / (c[0] + c[1]))**3 for c in corners]
    middle = 1 + ((centre[0] - centre[1]) / (centre[0] + centre[1]))**3
    spread[name] = (min(ratios), max(ratios))
    print(f"{name}: C11, C12, C44 = {centre[0]}, {centre[1]}, {centre[2]}")
    print(f"  R = {born_ratio(centre):.2f}, "
          f"rounding range {min(ratios):.2f} to {max(ratios):.2f}")
    print(f"  Keating R = {middle:.3f}, "
          f"range {min(cubic):.3f} to {max(cubic):.3f}")
    print(f"  C12/C11 = {centre[1]/centre[0]:.2f}")
limit = 0.1**(1 / 3)
print(f"Keating R = 1.1 at C12/C11 = {(1-limit)/(1+limit):.3f}")
assert spread["diamond"][0] > 1.3
for name in ("silicon", "germanium"):
    assert spread[name][0] < 1.1 and spread[name][1] < 1.2
    assert spread[name][1] < spread["diamond"][0]

print("every check passed")
```

Output:

```
Born model, largest |R-1| from phonons: 1.6e-06
Keating model, largest error of cubic law: 3.1e-07
Diamond inputs (rough): a = 0.36 nm, mass 12 u
  C11, C12, C44 = 1100, 120, 580 GPa
  optical frequency, rough size = 40 THz
Born alpha = 396.0 N/m
Born beta = 219.6 N/m
Bond stretching alpha+2beta = 835.2 N/m
Bond transverse alpha-beta = 176.4 N/m
Born C44 from phonons = 761.7 GPa
  excess over rough C44 = 31 percent
  shift on halving q = 1.4e-04 GPa
  without sublattice shift = 1100 GPa
C12 if C11 and C44 are fitted instead = 413 GPa
Born optical frequency = 63.5 THz
Keating p = 131.4 N/m, s = 88.2 N/m, s/p = 0.67
Keating C44 = 586.4 GPa
Keating optical frequency = 47.3 THz
Born C12 by uniform strain = 610 GPa
Born C44 by uniform strain = 517 GPa
Born ratio R by uniform strain = 0.88
Rotation by 0.01 rad costs 49.0 MJ/m^3 (should be 0)
Optical quantum / kT at 300 K = 7.6
Bond length = 0.156 nm
Zero-point rms shift per axis / bond (cells as independent oscillators at the optical frequency) = 2.7 percent
Thermal factor on its square at 300 K = 1.0010
R = 4 C11 (C11-C44)/(C11+C12)^2, rough inputs in GPa:
diamond: C11, C12, C44 = 1100, 120, 580
  R = 1.54, rounding range 1.41 to 1.65
  Keating R = 1.518, range 1.488 to 1.548
  C12/C11 = 0.11
silicon: C11, C12, C44 = 170, 64, 80
  R = 1.12, rounding range 1.06 to 1.18
  Keating R = 1.093, range 1.084 to 1.102
  C12/C11 = 0.38
germanium: C11, C12, C44 = 130, 48, 67
  R = 1.03, rounding range 0.96 to 1.11
  Keating R = 1.098, range 1.086 to 1.110
  C12/C11 = 0.37
Keating R = 1.1 at C12/C11 = 0.366
every check passed
```
